Dear colleague,

Under the premises below, the stress in a confined line obeys a diffusion equation with a driving term. I derive this equation in full, reduce it to constant coefficients, solve it for a line with blocked ends, and put numbers into a model of a Co line in SiOCH.

CONVENTIONS

The line runs from x = 0 to x = L. Electrons enter at x = 0, the cathode end, and move towards +x. The stress σ is the mean normal stress, positive in tension. The current density j is a positive magnitude, ρ is the resistivity, e is the positive elementary charge, and Z* is the positive magnitude of the effective charge number. The electron wind then pushes atoms towards +x with the force

F = Z* e ρ j.

N is the number of lattice sites per volume, occupied or empty, and c is the number of vacancies per volume. Ω is the volume per site in the stress-free line and is held constant. X = cΩ is the vacancy site fraction. D_v is the vacancy diffusivity, and the atomic diffusivity is defined as D_a = X D_v. The fluxes J_v and J_a count vacancies and atoms per area and time, positive towards +x. I write k for Boltzmann's constant and T for the temperature.

PREMISES

(a) All quantities depend on x and t alone. T, ρ, j, Z* and D_v are constant.

(b) The surrounding dielectric holds the line in place, so lattice planes do not drift along x. Sources and sinks create or remove sites where they stand.

(c) The elastic response is linear and local, with |σ| much smaller than B. Here B is an effective modulus that contains the response of the line and of its surroundings.

(d) An empty site takes the same volume Ω as an occupied one.

(e) Vacancies are dilute, X ≪ 1, and sources and sinks keep them in local equilibrium with the stress.

(f) The force is weak on the scale of one atomic jump, so the drift flux is linear in F.

STEP 1: SITES AND STRESS

Removing sites from a line that is held in place stretches what remains. If the site density changes by dN, the fractional change of the volume per site, 1/N, is −dN/N, which equals −Ω dN to leading order in σ/B. Premise (c) equates it to dσ/B, so

Ω dN = −dσ/B.     (1)

A loss of sites, dN < 0, raises the tension.

The same relation fixes the elastic energy. Removing the fraction −Ω dN against the tension σ costs the energy σ(−Ω dN) = σ dσ/B per volume of line. Integration from zero stress gives the energy density σ²/(2B).

STEP 2: VACANCIES IN EQUILIBRIUM WITH STRESS

Take a piece of line of volume V with M atoms and n vacancies. Let a source add one vacancy by creating one new, empty site while M stays fixed. The free energy changes in three ways.

First, there is the formation free energy g at zero stress, without the mixing entropy. By premise (d) the new site acts on the stress through its volume alone, so g does not depend on σ.

Second, the number of arrangements of n vacancies and M atoms changes. With Stirling's formula the mixing free energy is kT[n ln n + M ln M − (n+M) ln(n+M)]. Its derivative with respect to n is kT ln[n/(n+M)]. The fraction n/(n+M) equals X to leading order in σ/B.

Third, the elastic energy changes. One more site raises N by 1/V, so by (1) the stress changes by −BΩ/V. The energy Vσ²/(2B) therefore changes by

(Vσ/B)(−BΩ/V) = −Ωσ.

Equilibrium requires that the sum vanish:

g + kT ln X − Ωσ = 0.

Hence

X = X₀ exp(Ωσ/kT), with X₀ = exp(−g/kT).     (2)

Dividing by Ω gives the same law for the concentration, c = c₀ exp(Ωσ/kT). Tension raises the vacancy concentration, because a new site relieves part of the tension.

STEP 3: THE VACANCY FLUX

A vacancy moves when a neighbouring atom jumps into it. The jump leaves the number of sites unchanged, and by premise (d) an empty site and a full one have equal volume. Stress therefore exerts no direct force on a migrating vacancy. It acts through the concentration gradient that (2) sets up.

The wind does act directly. When an atom jumps towards +x, the vacancy moves towards −x by the same distance. The work done by F on the atom thus appears as the work of a force −F on the vacancy. The Einstein relation gives the vacancy mobility D_v/kT, so

J_v = −D_v ∂c/∂x − (D_v c/kT) F.

Differentiating (2) gives ∂c/∂x = (cΩ/kT) ∂σ/∂x. Inserting this and taking out the common factor yields

J_v = −(D_v cΩ/kT)(∂σ/∂x + G), with G = F/Ω = Z* e ρ j/Ω.     (3)

G has the dimension of a stress gradient. Each jump exchanges one atom with one vacancy, so J_a = −J_v. Atoms move towards +x under the wind and also towards higher tension.

STEP 4: VACANCY GENERATION

Let γ be the net number of vacancies generated per volume and time. The vacancy balance is

∂c/∂t = −∂J_v/∂x + γ.     (4)

Each generated vacancy comes with one new site, and each annihilated vacancy takes one site away. Jumps do not change N, and by premise (b) no sites are carried along the line. Therefore ∂N/∂t = γ, and (1) gives

γ = −(1/(ΩB)) ∂σ/∂t.     (5)

Rising tension means that vacancies are being annihilated.

The signs can be checked by counting atoms. There are N − c atoms per volume. Subtracting (4) from ∂N/∂t = γ gives ∂(N − c)/∂t = ∂J_v/∂x = −∂J_a/∂x. The generation term cancels, and atoms are conserved.

STEP 5: THE STRESS EQUATION

By (2), the left side of (4) is ∂c/∂t = (cΩ/kT) ∂σ/∂t = (X/kT) ∂σ/∂t. With (5), equation (4) becomes

[X/kT + 1/(ΩB)] ∂σ/∂t = −∂J_v/∂x.

Multiply by ΩB and insert (3). In the flux term, ΩB · D_v cΩ/kT = D_a BΩ/kT, because D_v cΩ = D_a. The result is

(1 + s) ∂σ/∂t = ∂/∂x [ κ (∂σ/∂x + G) ],     (6)

with

κ = D_a BΩ/kT,  s = X BΩ/kT,  G = Z* e ρ j/Ω.

Both κ and s carry the factor exp(Ωσ/kT), through X.

The number s tells where arriving vacancies go. Let A = −∂J_v/∂x be the rate at which they accumulate from transport. Then ∂σ/∂t = ΩBA/(1 + s), and (2) gives ∂c/∂t = As/(1 + s). This part stays as extra vacancies. The remaining part, A/(1 + s), is annihilated and removes sites. When s ≪ 1, almost all arriving vacancies are converted into lost sites, and (6) becomes the Korhonen equation

∂σ/∂t = ∂/∂x [ κ (∂σ/∂x + G) ].     (7)

When s is kept, its place matters. Dividing (6) by 1 + s puts the factor 1/(1 + s) in front of the outer derivative. It may not be absorbed into κ inside the bracket while s varies along the line. To see this, write q = κ(∂σ/∂x + G) and use ∂s/∂x = s(Ω/kT) ∂σ/∂x:

∂/∂x [q/(1 + s)] = (1/(1 + s)) ∂q/∂x − [q s/(1 + s)²] (Ω/kT) ∂σ/∂x.

The last term is absent from the balance of vacancies and sites. It vanishes when s is uniform, and then the factor can stand on either side of the derivative.

STEP 6: CONSTANT COEFFICIENTS

Let κ₀ and s₀ be the values of κ and s at σ = 0. Measure position by ξ = x/L, time by κ₀t/L², and stress by φ = σ/(GL). In these units (6) reads

(1 + s₀ e^(εφ)) ∂φ/∂(κ₀t/L²) = ∂/∂ξ [ e^(εφ) (∂φ/∂ξ + 1) ],  ε = ΩGL/kT.

One number, ε, controls how strongly the stress changes the coefficients. To leading order for ε ≪ 1, the exponentials are replaced by 1. The constant driving term then drops out of the outer derivative, and

∂φ/∂θ = ∂²φ/∂ξ²,  θ = κ* t/L²,  κ* = κ₀/(1 + s₀).     (8)

STEP 7: A LINE WITH BLOCKED ENDS

Let no atoms pass x = 0 or x = L, and let the line start without stress. By (3), zero flux means ∂σ/∂x = −G, or ∂φ/∂ξ = −1, at both ends for t > 0.

Integrating (8) over the line gives the rate of change of the mean of φ as the difference of the end slopes. The two slopes are equal, so the mean stays at its initial value of zero. In the steady state φ is linear with slope −1 and zero mean:

φ = 1/2 − ξ, or σ = G(L/2 − x).

The cathode end is in tension and the other end is in compression.

For the approach to this state, set φ = 1/2 − ξ + w. The function w also obeys (8), has zero slope at both ends, and starts as w = ξ − 1/2. The functions cos(nπξ) exp(−n²π²θ) satisfy (8) and have zero slope at both ends. The coefficient of each with n ≥ 1 follows from the cosine series of the starting profile. One integration by parts gives

2 ∫₀¹ (ξ − 1/2) cos(nπξ) dξ = −(2/(nπ)) ∫₀¹ sin(nπξ) dξ = −2[1 − (−1)ⁿ]/(n²π²).

The boundary term vanishes because sin(nπξ) is zero at both ends. The coefficient is zero for even n and −4/(n²π²) for odd n. The constant term is zero because the starting profile has zero mean. Hence

σ(x,t) = GL { 1/2 − ξ − (4/π²) Σ cos(nπξ) exp(−n²π²θ)/n² },     (9)

where the sum runs over n = 1, 3, 5, and so on. The term with n = 1 decays most slowly, with the time constant

τ = L²/(π²κ*).

At the cathode end, ξ = 0, every term subtracted from 1/2 is positive and decreases with time. The tension there rises steadily towards GL/2.

NUMERICAL ILLUSTRATION: A MODEL CO LINE IN SiOCH

Take a line of length L = 1 μm at T = 600 K with j = 10⁶ A/cm² and blocked ends, free of stress at t = 0. The following material parameters are assumed for the model:

Site volume: Ω = 0.011 nm³
Effective modulus of line and surroundings: B = 20 GPa
Resistivity: ρ = 200 Ω·nm
Effective charge number: Z* = 2
Vacancy site fraction at zero stress: X₀ = 10⁻⁶
Vacancy diffusivity: D_v = 10⁵ nm²/s

The wind force per site volume is

G = Z* e ρ j/Ω = 58.3 MPa/μm.

The atomic diffusivity at zero stress is X₀D_v = 0.100 nm²/s. The ratio BΩ/kT is 26.6, which gives

κ₀ = 2.66 nm²/s and s₀ = 2.66 × 10⁻⁵.

In this model the fraction s₀/(1 + s₀) of arriving vacancies that stays as extra vacancies is below one part in ten thousand, and κ* equals κ₀ to the same accuracy.

The coupling number is ε = 0.0774, below one tenth. In the steady state the ends have φ = 1/2 and φ = −1/2, so the factor exp(εφ) raises D_a at the cathode end by 3.9 percent and lowers it at the other end by 3.8 percent. I use the leading-order solution (9).

The steady tension at the cathode end is GL/2 = 29.1 MPa, and the slowest time constant is τ = 3.82 × 10⁴ s. After t = 15000 s the scaled time is θ = 0.0398, and (9) gives at x = 0

σ(0,t) = 13.1 MPa.

This is 45.0 percent of the steady tension of the model line.